# Reading the radius of a submerged GaAs crystal from its load: verification in Python

```python
# Result under test: for a GaAs crystal fully submerged in boric oxide, the steady
# load-cell gain is G = (rho_s - rho_b) * pi * R^2 * v. Omitting buoyancy at known
# growth rate v gives R_est/R = sqrt(1 - rho_b/rho_s).
# rho_s, rho_l, rho_b: densities of solid GaAs, molten GaAs and boric oxide
# R, C: crystal and crucible radii; p: pull rate; v: growth rate relative to melt
# h: height of growth interface above flat melt; H: oxide depth above flat melt
# The load is built from surface pressures and conserved volumes, not Archimedes' law.
# SI units inside; loads are forces divided by g, in kg.
import numpy as np
from scipy.constants import g, hour, angstrom
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

pi = np.pi
mm = 1e-3
rho_s, rho_l, rho_b = 5200.0, 5700.0, 1500.0
R, C = 25 * mm, 50 * mm
p = 8 * mm / hour
sigma, alpha = 0.45, np.radians(15.0)      # melt/oxide tension, growth angle
shoulder, start_length = 15 * mm, 20 * mm
melt_start, oxide_layer = 60 * mm, 60 * mm
seed_radius = 3 * mm

# Planar meniscus height, checked by integrating the Young-Laplace equation
cap_length = np.sqrt(sigma / ((rho_l - rho_b) * g))
h = cap_length * np.sqrt(2 * (1 - np.sin(alpha)))


def reached_angle(s, y):
    return y[1] - (pi / 2 - alpha)


reached_angle.terminal = True
profile = solve_ivp(lambda s, y: [np.sin(y[1]), y[0]], [0, 40], [1e-5, 1e-5],
                    events=reached_angle, rtol=1e-10, atol=1e-12)
assert len(profile.y_events[0]) == 1
assert abs(profile.y_events[0][0][0] * cap_length / h - 1) < 1e-6


def meniscus_load(radius):
    return ((rho_l - rho_b) * h * pi * radius**2
            + 2 * pi * radius * sigma * np.cos(alpha) / g)


def body_volume(height, length, radius, seed):
    """Volume of cylinder, conical shoulder and seed below a height above the base."""
    in_cyl = min(height, length)
    in_cone = min(max(height - length, 0.0), shoulder)
    r_top = radius - (radius - seed) * in_cone / shoulder
    in_seed = max(height - length - shoulder, 0.0)
    return (pi * radius**2 * in_cyl
            + pi * in_cone / 3 * (radius**2 + radius * r_top + r_top**2)
            + pi * seed**2 * in_seed)


def oxide_depth(length, radius, seed, layer):
    """Oxide depth from conservation of the oxide volume."""
    v_men = meniscus_load(radius) / (rho_l - rho_b)
    return brentq(lambda d: pi * C**2 * (d - layer) - v_men
                  - body_volume(d - h, length, radius, seed), h, 0.5)


def load_and_length(t, radius, seed, layer):
    """Load from weight, pressures and surface tension after pulling for time t."""
    def seat_error(length):
        used_mass = rho_s * pi * radius**2 * (length - start_length)
        melt_level = melt_start - used_mass / (rho_l * pi * C**2)
        return melt_level + length - (melt_start + start_length + p * t)
    length = brentq(seat_error, 0.0, 0.2)
    H = oxide_depth(length, radius, seed, layer)
    weight = rho_s * body_volume(length + shoulder, length, radius, seed)
    push_up = pi * radius**2 * (rho_b * H - rho_l * h)
    slope = (radius - seed) / shoulder

    def ring_pressure(s):
        r = radius - slope * (s - length)
        return rho_b * max(H - h - s, 0.0) * 2 * pi * r * slope
    push_down = quad(ring_pressure, length, length + shoulder)[0]
    pull = 2 * pi * radius * sigma * np.cos(alpha) / g
    return weight - push_up + push_down + pull, length


def rates(radius=R, seed=0.0, layer=oxide_layer):
    first, last = [load_and_length(t, radius, seed, layer) for t in (0.0, hour)]
    return (last[0] - first[0]) / hour, (last[1] - first[1]) / hour


def close(a, b, tol=1e-7):
    return abs(a / b - 1) < tol


b, k, x = rho_b / rho_s, rho_s / rho_l, (R / C)**2
G, v = rates()
assert close(v, p / (1 - k * x))
assert close(G, (rho_s - rho_b) * pi * R**2 * v)

# Three conversions that all omit buoyancy, applied to the simulated signal
R_A = np.sqrt(G / (pi * rho_s * v))
R_B = brentq(lambda r: rho_s * pi * r**2 * p / (1 - k * (r / C)**2) - G,
             1 * mm, 0.95 * C, xtol=1e-14)
R_C = np.sqrt(G / (pi * rho_s * p))
assert close(R_A / R, np.sqrt(1 - b))
assert close(R_B / R, np.sqrt((1 - b) / (1 - b * k * x)))
assert close(R_C / R, np.sqrt((1 - b) / (1 - k * x)))
assert 0.14 < 1 - R_A / R < 0.17

# A controller that holds the uncorrected estimate at R grows an oversized crystal
R_over = R / np.sqrt(1 - b)
G_over, v_over = rates(radius=R_over)
assert close(np.sqrt(G_over / (pi * rho_s * v_over)), R)

# Thin oxide: a full-radius cylinder crosses the surface and the error vanishes
# when the density of the gas above the oxide is neglected
thin_layer = 10 * mm
assert oxide_depth(start_length, R, 0.0, thin_layer) - h < start_length
G_thin, v_thin = rates(layer=thin_layer)
R_thin = np.sqrt(G_thin / (pi * rho_s * v_thin))
assert close(R_thin, R)

# Length at which the top of the submerged crystal reaches the oxide surface
L_max = brentq(lambda L: oxide_depth(L, R, 0.0, oxide_layer) - h - L - shoulder,
               start_length, 0.2)
assert L_max > start_length + v * hour

# Finite seed leaving the oxide
G_seed, v_seed = rates(seed=seed_radius)
w = v_seed * (1 - x) / (1 - (seed_radius / C)**2)
assert close(G_seed - G, rho_b * pi * seed_radius**2 * w, 1e-5)
R_seed = np.sqrt(G_seed / (pi * rho_s * v_seed))

# Sizes of other neglected effects, as fractions of the gain
gain_per_length = (rho_s - rho_b) * pi * R**2
taper = 0.01
dR = 1e-6
taper_part = taper * (meniscus_load(R + dR) - meniscus_load(R - dR)) / (2 * dR)
taper_part /= gain_per_length
deepening = 0.05                            # added interface depth per length grown
cap_volume = quad(lambda r: 2 * pi * r * deepening * (1 - (r / R)**2), 0, R)[0]
cap_part = (rho_s - rho_l) * cap_volume / gain_per_length
expansion, cooling = 6e-6, 300.0
contraction_part = rho_b * 3 * expansion * cooling / (rho_s - rho_b)
# Drag: planar gap, moving crystal wall, fixed crucible wall, no net flow
viscosity, gap = 10.0, C - R
c0, c1, c2 = np.linalg.solve([[1, 0, 0], [1, 1, 1], [1, 1/2, 1/3]], [1, 0, 0])
shear = -c1 * viscosity * v / gap * 2 * pi * R
pressure = 2 * c2 * viscosity * v / gap**2 * pi * R**2
drag_part = (shear + pressure) / (g * gain_per_length)


def show(label, value, unit, digits=2):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Solid GaAs density (rough)", rho_s / 1000, "g/cm3")
show("Molten GaAs density (rough)", rho_l / 1000, "g/cm3")
show("Boric oxide density (rough)", rho_b / 1000, "g/cm3")
show("Crystal radius R", R / mm, "mm")
show("Crucible radius C", C / mm, "mm")
show("Pull rate p", p * hour / mm, "mm/h")
show("Initial oxide layer without crystal", oxide_layer / mm, "mm")
show("Shoulder height", shoulder / mm, "mm")
show("Cylinder length at start of sampling", start_length / mm, "mm")
show("Density ratio b = rho_b/rho_s", b, "(no unit)", 4)
show("Density ratio k = rho_s/rho_l", k, "(no unit)", 4)
show("Area ratio x = R^2/C^2", x, "(no unit)", 4)
show("Growth rate v", v * hour / mm, "mm/h", 3)
show("Load-cell gain G", G * hour * 1000, "g/h")
show("True crystal mass gain", rho_s * pi * R**2 * v * hour * 1000, "g/h")
show("A: radius estimate, v known", R_A / mm, "mm")
show("A: underestimate", 100 * (1 - R_A / R), "percent")
show("A: radius shortfall", (R - R_A) / mm, "mm")
print(f"A: radius shortfall, converted: {(R - R_A) / angstrom:.3e} angstrom")
show("A: first-order underestimate b/2", 50 * b, "percent")
show("B: radius estimate, p and level drop", R_B / mm, "mm")
show("B: underestimate", 100 * (1 - R_B / R), "percent")
show("C: radius estimate, v set equal to p", R_C / mm, "mm")
show("C: underestimate", 100 * (1 - R_C / R), "percent")
show("Actual radius if control holds A at R", R_over / mm, "mm")
show("Oversize under that control", 100 * (R_over / R - 1), "percent")
show("Cylinder length when top surfaces (planar meniscus)", L_max / mm, "mm")
show("Thin oxide layer for emerged test", thin_layer / mm, "mm")
show("Emerged cylinder: radius estimate", R_thin / mm, "mm")
for rho in (1400.0, 1600.0):
    show(f"A: underestimate at oxide {rho / 1000:.1f} g/cm3",
         100 * (1 - np.sqrt(1 - rho / rho_s)), "percent")
show("Seed radius", seed_radius / mm, "mm")
show("Seed emergence, change of gain", 100 * (G_seed / G - 1), "percent", 3)
show("A: underestimate with seed", 100 * (1 - R_seed / R), "percent")
show("Melt/oxide tension (rough)", sigma, "N/m")
show("Growth angle (rough)", np.degrees(alpha), "degrees", 1)
show("Meniscus height h (planar)", h / mm, "mm")
show("Assumed radius taper", taper, "mm per mm grown")
show("Taper via meniscus, change of gain", 100 * taper_part, "percent", 3)
show("Assumed interface deepening", deepening, "mm per mm grown")
show("Interface deepening, change of gain", 100 * cap_part, "percent", 3)
print(f"Linear expansion of GaAs (rough): {expansion:.1e} 1/K")
show("Assumed cooling of crystal top", cooling, "K", 0)
show("Contraction (flat top, given freezing rate), change of gain", 100 * contraction_part, "percent", 3)
show("Oxide viscosity (rough)", viscosity, "Pa s", 0)
show("Viscous drag, change of gain", 100 * drag_part, "percent", 5)
print("verified")
```

It prints:

```
Solid GaAs density (rough): 5.20 g/cm3
Molten GaAs density (rough): 5.70 g/cm3
Boric oxide density (rough): 1.50 g/cm3
Crystal radius R: 25.00 mm
Crucible radius C: 50.00 mm
Pull rate p: 8.00 mm/h
Initial oxide layer without crystal: 60.00 mm
Shoulder height: 15.00 mm
Cylinder length at start of sampling: 20.00 mm
Density ratio b = rho_b/rho_s: 0.2885 (no unit)
Density ratio k = rho_s/rho_l: 0.9123 (no unit)
Area ratio x = R^2/C^2: 0.2500 (no unit)
Growth rate v: 10.364 mm/h
Load-cell gain G: 75.29 g/h
True crystal mass gain: 105.81 g/h
A: radius estimate, v known: 21.09 mm
A: underestimate: 15.65 percent
A: radius shortfall: 3.91 mm
A: radius shortfall, converted: 3.912e+07 angstrom
A: first-order underestimate b/2: 14.42 percent
B: radius estimate, p and level drop: 21.82 mm
B: underestimate: 12.73 percent
C: radius estimate, v set equal to p: 24.00 mm
C: underestimate: 3.99 percent
Actual radius if control holds A at R: 29.64 mm
Oversize under that control: 18.55 percent
Cylinder length when top surfaces (planar meniscus): 57.92 mm
Thin oxide layer for emerged test: 10.00 mm
Emerged cylinder: radius estimate: 25.00 mm
A: underestimate at oxide 1.4 g/cm3: 14.51 percent
A: underestimate at oxide 1.6 g/cm3: 16.79 percent
Seed radius: 3.00 mm
Seed emergence, change of gain: 0.439 percent
A: underestimate with seed: 15.46 percent
Melt/oxide tension (rough): 0.45 N/m
Growth angle (rough): 15.0 degrees
Meniscus height h (planar): 4.02 mm
Assumed radius taper: 0.01 mm per mm grown
Taper via meniscus, change of gain: 0.404 percent
Assumed interface deepening: 0.05 mm per mm grown
Interface deepening, change of gain: -0.338 percent
Linear expansion of GaAs (rough): 6.0e-06 1/K
Assumed cooling of crystal top: 300 K
Contraction (flat top, given freezing rate), change of gain: 0.219 percent
Oxide viscosity (rough): 10 Pa s
Viscous drag, change of gain: 0.00178 percent
verified
```
